# Is the carbon–sulfur stretch period a clock for sulfonium bond fission?: verification in Python

```python
"""
Result under test: a stretch of wavenumber w has period T = 1/(c w), and
direct fission on the repulsive surface V(x) = E exp(-x/L) takes
    t = (2L/v) arccosh(exp(X/2L)),  v = sqrt(2E/m),
    t/T = (a L/pi) sqrt(D/E) arccosh(exp(X/2L)).
x: bond extension, X: extension counted as broken, m: reduced mass,
D, a: depth and inverse range of the ground-state Morse well,
E, L: energy release and range of the repulsive surface.
Working units: fs, nm, eV; masses are then in eV fs^2/nm^2.
Model parameters are rough round values for a sulfonium photoacid generator.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh

EV = const.e
HBAR = const.hbar / EV * 1e15              # eV fs
MASS_UNIT = const.atomic_mass / EV * 1e12  # one u in eV fs^2/nm^2
STIFF_UNIT = 1e-18 / EV                    # one N/m in eV/nm^2
CM_TO_EV = const.h * const.c * 100 / EV    # one cm^-1 in eV

# Inputs
wavenumber = 700.0        # cm^-1
depth = 3.0               # eV
release = 1.0             # eV
length = 0.05             # nm
broken = 0.15             # nm
temperature = 300.0       # K
wavelength = 193.0        # nm
barrier = 0.2             # eV
drag_time = 200.0         # fs
ring_spring = 500.0       # N/m, leaving carbon to rest of its ring
sulfur_springs = (50.0, 100.0, 200.0)  # N/m, sulfur to the other rings
m_C, m_H, m_S = 12.011, 1.008, 32.06   # u


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


phenyl = 6 * m_C + 5 * m_H
mass_atoms_u = reduced(m_C, m_S)
mass_fragments_u = reduced(phenyl, m_S + 2 * phenyl)
mass = mass_atoms_u * MASS_UNIT
mass_fragments = mass_fragments_u * MASS_UNIT

period = 1e15 / (const.c * 100 * wavenumber)
omega = 2 * np.pi / period
stiffness = mass * omega**2
morse_a = np.sqrt(stiffness / (2 * depth))
quantum = HBAR * omega
photon = const.h * const.c / (wavelength * 1e-9) / EV
assert release < photon - depth   # the photon can pay for the release


# Classical Morse period from its defining integral
def morse_period(m, energy):
    root = np.sqrt(energy / depth)
    x_in = -np.log(1 + root) / morse_a
    x_out = -np.log(1 - root) / morse_a
    mid, half = (x_in + x_out) / 2, (x_out - x_in) / 2

    def integrand(theta):
        x = mid + half * np.sin(theta)
        pot = depth * (1 - np.exp(-morse_a * x))**2
        return half * np.cos(theta) / np.sqrt(2 * (energy - pot) / m)
    return 2 * quad(integrand, -np.pi / 2, np.pi / 2)[0]


small_energy = 1e-3 * depth
period_quadrature = morse_period(mass, small_energy)
assert abs(period_quadrature / period - 1) < 1e-3

# Morse levels by diagonalization on a grid
grid = np.linspace(-0.06, 0.15, 240)
step = grid[1] - grid[0]
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0)**np.abs(diff) * HBAR**2 / (2 * mass * step**2)
potential = depth * (1 - np.exp(-morse_a * grid))**2
levels = eigh(kinetic + np.diag(potential), eigvals_only=True)
fundamental = (levels[1] - levels[0]) / CM_TO_EV
fundamental_formula = (quantum - quantum**2 / (2 * depth)) / CM_TO_EV
assert abs(fundamental - fundamental_formula) < 0.05


# Fission time: closed formula and direct solution of Newton's equation
def formula_time(m, E=release, L=length):
    speed = np.sqrt(2 * E / m)
    return 2 * L / speed * np.arccosh(np.exp(broken / (2 * L)))


def newton_time(m, E=release, L=length, drag=0.0):
    def motion(t, y):
        return [y[1], E / L * np.exp(-y[0] / L) / m - drag * y[1]]

    def reached(t, y):
        return y[0] - broken
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(motion, (0, 2000), [0.0, 0.0], events=reached,
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.t_events[0].size == 1
    return sol.t_events[0][0]


variants = [(release, length), (0.5, length), (2.0, length),
            (release, 0.025), (release, 0.1)]
variant_times = []
for E, L in variants:
    direct = newton_time(mass, E, L)
    assert abs(direct / formula_time(mass, E, L) - 1) < 1e-5
    ratio_formula = (morse_a * L / np.pi * np.sqrt(depth / E)
                     * np.arccosh(np.exp(broken / (2 * L))))
    assert abs(direct / period_quadrature / ratio_formula - 1) < 1e-3
    variant_times.append(direct)
time_atoms = variant_times[0]
final_speed = np.sqrt(2 * release / mass)

# The mass cancels when both motions use the same one
other_mass = 3 * mass
ratio_light = time_atoms / period_quadrature
ratio_heavy = newton_time(other_mass) / morse_period(other_mass, small_energy)
assert abs(ratio_heavy / ratio_light - 1) < 1e-5

time_rigid = newton_time(mass_fragments)
assert abs(time_rigid / time_atoms
           - np.sqrt(mass_fragments / mass)) < 1e-4


# Flexible recoil: ring rest - C ... S - other rings, on a line
def chain_time(k_ring, k_sulfur):
    m = np.array([phenyl - m_C, m_C, m_S, 2 * phenyl]) * MASS_UNIT
    k1, k2 = k_ring * STIFF_UNIT, k_sulfur * STIFF_UNIT

    def motion(t, y):
        q = y[:4]
        push = release / length * np.exp(-(q[2] - q[1]) / length)
        f1, f2 = k1 * (q[1] - q[0]), k2 * (q[3] - q[2])
        force = np.array([f1, -f1 - push, push + f2, -f2])
        return np.concatenate([y[4:], force / m])

    def reached(t, y):
        return y[2] - y[1] - broken
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(motion, (0, 2000), np.zeros(8), events=reached,
                    method="DOP853", rtol=1e-8, atol=1e-11)
    assert sol.t_events[0].size == 1
    y = sol.y_events[0][0]
    energy = (0.5 * np.sum(m * y[4:]**2)
              + 0.5 * k1 * (y[1] - y[0])**2 + 0.5 * k2 * (y[3] - y[2])**2
              + release * np.exp(-(y[2] - y[1]) / length))
    assert abs(energy - release) < 1e-5
    return sol.t_events[0][0]


assert abs(chain_time(0.0, 0.0) / time_atoms - 1) < 1e-4
assert abs(chain_time(5e4, 5e4) / time_rigid - 1) < 0.02
chain_times = [chain_time(ring_spring, k) for k in sulfur_springs]
assert all(time_atoms < t < 4 * period for t in chain_times)

time_drag = newton_time(mass, drag=1 / drag_time)

# Quantum packet on the repulsive surface, split-operator propagation
points = 512
x = np.linspace(-0.1, 0.6, points, endpoint=False)
dx = x[1] - x[0]
wave_k = 2 * np.pi * np.fft.fftfreq(points, dx)
width0 = np.sqrt(HBAR / (2 * mass * omega))
psi = np.exp(-x**2 / (4 * width0**2)).astype(complex)
psi /= np.sqrt(np.sum(abs(psi)**2) * dx)
dt = 0.05
half_pot = np.exp(-0.5j * dt * release * np.exp(-x / length) / HBAR)
full_kin = np.exp(-0.5j * dt * HBAR * wave_k**2 / mass)
mean_old, clock = 0.0, 0.0
while clock < 200:
    psi = half_pot * np.fft.ifft(full_kin * np.fft.fft(half_pot * psi))
    clock += dt
    density = abs(psi)**2 * dx
    mean = np.sum(x * density)
    if mean >= broken:
        break
    mean_old = mean
time_packet = clock - dt * (mean - broken) / (mean - mean_old)
packet_width = np.sqrt(np.sum((x - mean)**2 * density))
arrival_spread = packet_width / ((mean - mean_old) / dt)
assert abs(np.sum(density) - 1) < 1e-8
assert abs(time_packet / time_atoms - 1) < 0.05

# Thermal state of the stretch, by explicit sums over harmonic levels
kT = const.k * temperature / EV
n = np.arange(200)
weights = np.exp(-(n + 0.5) * quantum / kT)
partition = weights.sum()
width_factor = np.sqrt(np.sum((2 * n + 1) * weights) / partition)
assert abs(width_factor**2 * np.tanh(quantum / (2 * kT)) - 1) < 1e-10

# Counter-case: escape over a barrier from a bound excited state
v_max = 12 * np.sqrt(kT / mass)
x_top = np.sqrt(2 * barrier / stiffness)
x_low = -12 * np.sqrt(kT / stiffness)
flux = quad(lambda v: v * np.exp(-mass * v**2 / (2 * kT)), 0, v_max)[0]
norm_v = 2 * quad(lambda v: np.exp(-mass * v**2 / (2 * kT)), 0, v_max)[0]
norm_x = (quad(lambda s: np.exp(-stiffness * s**2 / (2 * kT)), x_low, 0)[0]
          + quad(lambda s: np.exp(-stiffness * s**2 / (2 * kT)), 0, x_top)[0])
rate_flux = flux * np.exp(-barrier / kT) / (norm_v * norm_x)
time_barrier = period * np.exp(barrier / kT)
assert abs(rate_flux * time_barrier - 1) < 1e-3
rate_quantum = (kT / (2 * np.pi * HBAR)
                * np.exp(-barrier / kT) / partition)
quantum_factor = rate_quantum / rate_flux
u = quantum / kT
assert abs(quantum_factor / (2 * np.sinh(u / 2) / u) - 1) < 1e-3


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input wavenumber", wavenumber, "cm^-1", 0)
show("Input well depth D", depth, "eV", 1)
show("Input energy release E", release, "eV", 1)
show("Input repulsion range L", length, "nm")
show("Input broken at X", broken, "nm")
show("Input temperature", temperature, "K", 0)
show("Input wavelength", wavelength, "nm", 0)
show("Photon energy", photon, "eV", 2)
show("Photon energy minus D", photon - depth, "eV", 2)
show("Period T", period, "fs", 2)
show("Angular frequency", omega, "rad/fs", 4)
show("Vibrational quantum", quantum, "eV", 4)
show("Reduced mass, C and S atoms", mass_atoms_u, "u", 2)
show("Force constant", stiffness / STIFF_UNIT, "N/m", 1)
show("Morse inverse range a", morse_a, "nm^-1", 2)
show("Morse period by quadrature", period_quadrature, "fs", 2)
show("Morse fundamental, grid", fundamental, "cm^-1", 2)
show("Morse fundamental, formula", fundamental_formula, "cm^-1", 2)
show("Final speed v", final_speed, "nm/fs", 5)
show("arccosh(exp(X/2L))", np.arccosh(np.exp(broken / (2 * length))))
show("Fission time, formula", formula_time(mass), "fs", 2)
show("Fission time, Newton", time_atoms, "fs", 2)
show("Fission time / T", time_atoms / period)
show("Same ratio, mass tripled", ratio_heavy)
for (E, L), t in zip(variants[1:], variant_times[1:]):
    show(f"Time for E={E:.1f} eV, L={L:.3f} nm", t, "fs", 1)
show("Reduced mass, fragments", mass_fragments_u, "u", 2)
show("Time, rigid fragments", time_rigid, "fs", 1)
show("Rigid-fragment time / T", time_rigid / period, "", 2)
show("Input ring spring", ring_spring, "N/m", 0)
for k, t in zip(sulfur_springs, chain_times):
    show(f"Time, chain, S spring {k:.0f} N/m", t, "fs", 1)
show("Input drag time", drag_time, "fs", 0)
show("Time with drag, C and S masses", time_drag, "fs", 1)
show("Ground-state width", width0, "nm", 5)
show("Time, quantum packet mean", time_packet, "fs", 2)
show("Packet arrival spread (rms)", arrival_spread, "fs", 1)
show("Initial width factor at 300 K", width_factor)
show("Thermal energy kT", kT, "eV", 5)
show("Input barrier B", barrier, "eV", 1)
show("Barrier escape time, classical", time_barrier / 1000, "ps", 1)
show("Barrier escape time / T", time_barrier / period, "", 0)
show("Rate factor, quantum well", quantum_factor, "", 2)
print("every check passed")
```

Printed output:

```
Input wavenumber: 700 cm^-1
Input well depth D: 3.0 eV
Input energy release E: 1.0 eV
Input repulsion range L: 0.050 nm
Input broken at X: 0.150 nm
Input temperature: 300 K
Input wavelength: 193 nm
Photon energy: 6.42 eV
Photon energy minus D: 3.42 eV
Period T: 47.65 fs
Angular frequency: 0.1319 rad/fs
Vibrational quantum: 0.0868 eV
Reduced mass, C and S atoms: 8.74 u
Force constant: 252.3 N/m
Morse inverse range a: 16.20 nm^-1
Morse period by quadrature: 47.68 fs
Morse fundamental, grid: 689.87 cm^-1
Morse fundamental, formula: 689.87 cm^-1
Final speed v: 0.00470 nm/fs
arccosh(exp(X/2L)): 2.180
Fission time, formula: 46.40 fs
Fission time, Newton: 46.40 fs
Fission time / T: 0.974
Same ratio, mass tripled: 0.973
Time for E=0.5 eV, L=0.050 nm: 65.6 fs
Time for E=2.0 eV, L=0.050 nm: 32.8 fs
Time for E=1.0 eV, L=0.025 nm: 39.3 fs
Time for E=1.0 eV, L=0.100 nm: 58.8 fs
Reduced mass, fragments: 54.53 u
Time, rigid fragments: 115.9 fs
Rigid-fragment time / T: 2.43
Input ring spring: 500 N/m
Time, chain, S spring 50 N/m: 160.5 fs
Time, chain, S spring 100 N/m: 141.9 fs
Time, chain, S spring 200 N/m: 121.2 fs
Input drag time: 200 fs
Time with drag, C and S masses: 49.2 fs
Ground-state width: 0.00525 nm
Time, quantum packet mean: 46.05 fs
Packet arrival spread (rms): 3.3 fs
Initial width factor at 300 K: 1.035
Thermal energy kT: 0.02585 eV
Input barrier B: 0.2 eV
Barrier escape time, classical: 109.1 ps
Barrier escape time / T: 2290
Rate factor, quantum well: 1.54
every check passed
```
